# Janak's Stoner Parameter and Its Weak Dependence on Crystal Structure: a program that tests the result

```python
"""Janak's Stoner parameter in the local spin-density approximation (LSDA).

Result under test:  I = integral |K(r)| gamma(r)^2 d3r,   M/h = N/(1 - N I)
  K      second derivative of the xc energy density with respect to m at m=0
  m      spin density n_up - n_down;  M its integral over the cell
  gamma  density of the states at the Fermi level, normalized to one per cell
  N      density of states at the Fermi level per atom, both spins together
  h      field: the potential of spin s = +1, -1 is lowered by s*h
The full LSDA response is never below Janak's value in a stable paramagnet.
Model: Gaussian wells on sc, bcc and fcc lattices of equal atomic volume.
The given potential is the Kohn-Sham potential of the paramagnetic state.
Thermal occupations replace the sharp Fermi step. Algebra in atomic units.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, xlogy
from pyscf.dft import libxc

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
VOLUME_A3, WIDTH_A, DEPTH_EV = 15.0, 0.55, 250.0
KT_EV, CUTOFF_EV, MESH = 0.3, 360.0, 8
volume, width = VOLUME_A3 / BOHR**3, WIDTH_A / BOHR
depth, kT = DEPTH_EV / HARTREE, KT_EV / HARTREE
BANDS, CORE = 16, 8
FUNCTIONAL = "LDA_X,LDA_C_PW"


def lsda_kernel(n):
    """Exchange plus Perdew-Wang correlation spin kernel at m = 0."""
    rs = (3 / (4 * np.pi * n)) ** (1 / 3)
    a = 0.016887
    poly = (10.357 * rs**0.5 + 3.6231 * rs + 0.88026 * rs**1.5
            + 0.49671 * rs**2)
    stiffness = 2 * a * (1 + 0.11125 * rs) * np.log1p(1 / (2 * a * poly))
    exchange = -(3 / np.pi) ** (1 / 3) / 3 * n ** (-2 / 3)
    return exchange + stiffness / n


def xc_spin(n, m):
    """Energy density and the two spin potentials from libxc."""
    rho = np.array([(n + m) / 2, (n - m) / 2])
    exc, vxc = libxc.eval_xc(FUNCTIONAL, rho, spin=1, deriv=1)[:2]
    return n * exc, vxc[0][:, 0], vxc[0][:, 1]


class Crystal:
    def __init__(self, rows, cutoff_ev=CUTOFF_EV, mesh=MESH, ng=20):
        rows = np.array(rows, float)
        self.ng, self.points = ng, ng**3
        self.cell = rows * (volume / abs(np.linalg.det(rows))) ** (1 / 3)
        recip = 2 * np.pi * np.linalg.inv(self.cell).T
        ops_r, ops_k = [], []
        for perm in itertools.permutations(range(3)):
            for signs in itertools.product((1, -1), repeat=3):
                rot = np.eye(3)[list(perm)] * np.array(signs)[:, None]
                for basis, ops in ((self.cell, ops_r), (recip, ops_k)):
                    w = basis @ rot.T @ np.linalg.inv(basis)
                    assert np.allclose(w, np.rint(w), atol=1e-8)
                    ops.append(np.rint(w).astype(int))
        shape = (ng,) * 3
        self.index = np.indices(shape).reshape(3, -1).T
        self.maps = np.array([np.ravel_multi_index(
            ((self.index @ w) % ng).T, shape) for w in ops_r])
        freq = np.rint(np.fft.fftfreq(ng) * ng).astype(int)
        g2 = np.sum((freq[self.index] @ recip) ** 2, axis=1)
        vg = (-depth * (2 * np.pi) ** 1.5 * width**3 / volume
              * np.exp(-g2 * width**2 / 2))
        self.v = np.fft.ifftn(vg.reshape(shape)).real.ravel() * self.points
        trial = np.indices((17,) * 3).reshape(3, -1).T - 8
        ops_k = np.array(ops_k)
        seen = np.zeros(mesh**3, bool)
        self.kdata, weights = [], []
        for i, idx in enumerate(np.indices((mesh,) * 3).reshape(3, -1).T):
            if seen[i]:
                continue
            star = np.unique(np.ravel_multi_index(
                ((idx @ ops_k) % mesh).T, (mesh,) * 3))
            seen[star] = True
            weights.append(len(star) / mesh**3)
            kin = np.sum(((trial + idx / mesh) @ recip) ** 2, axis=1) / 2
            keep = kin < cutoff_ev / HARTREE
            waves = trial[keep]
            diff = waves[:, None, :] - waves[None, :, :]
            assert np.abs(diff).max() < ng / 2
            flat = np.ravel_multi_index(np.moveaxis(diff % ng, 2, 0), shape)
            place = np.ravel_multi_index((waves % ng).T, shape)
            self.kdata.append((kin[keep], flat, place))
        self.weights = np.array(weights)

    def integral(self, f):
        return f.sum() * volume / self.points

    def bands(self, v):
        """Band energies and orbital densities on the real-space grid."""
        shape = (self.ng,) * 3
        vg = np.fft.fftn(v.reshape(shape)).real.ravel() / self.points
        energies = np.empty((len(self.kdata), BANDS))
        rho = np.empty((len(self.kdata), BANDS, self.points))
        for k, (kin, flat, place) in enumerate(self.kdata):
            ham = vg[flat]
            ham[np.diag_indices(len(kin))] += kin
            energies[k], c = eigh(ham, subset_by_index=[0, BANDS - 1])
            box = np.zeros((BANDS, self.points), complex)
            box[:, place] = c.T
            psi = np.fft.ifftn(box.reshape((BANDS,) + shape), axes=(1, 2, 3))
            psi = psi.reshape(BANDS, -1) * self.points
            rho[k] = (psi.real**2 + psi.imag**2) / volume
        return energies, rho

    def collect(self, occupation, rho):
        """Symmetrized sum of orbital densities for one spin."""
        w = (self.weights[:, None] * occupation).ravel()
        return (w @ rho.reshape(len(w), -1))[self.maps].mean(axis=0)

    def distance(self):
        """Distance of each grid point from the nearest atom."""
        frac = self.index / self.ng
        best = np.full(self.points, np.inf)
        for shift in itertools.product((-2, -1, 0, 1), repeat=3):
            d = np.linalg.norm((frac + shift) @ self.cell, axis=1)
            best = np.minimum(best, d)
        return best


def stoner(crystal, energies, rho, valence):
    """Fermi level, density, N, gamma and Janak's I for one filling."""
    w = crystal.weights[:, None]
    mu = brentq(lambda x: 2 * np.sum(w * expit((x - energies) / kT))
                - CORE - valence, energies.min(), energies.max())
    f = expit((mu - energies) / kT)
    assert f[:, -1].max() < 1e-4
    n = 2 * crystal.collect(f, rho)
    slope = f * (1 - f) / kT
    dos = 2 * np.sum(w * slope)
    gamma = 2 * crystal.collect(slope, rho) / dos
    janak = crystal.integral(-lsda_kernel(n) * gamma**2)
    return mu, n, dos, gamma, janak


# Kernel formula against second differences of the libxc energy density.
n_test = np.array([0.003, 0.03, 0.3, 3.0])
step = 0.01 * n_test
second = (xc_spin(n_test, step)[0] + xc_spin(n_test, -step)[0]
          - 2 * xc_spin(n_test, 0 * step)[0]) / step**2
assert np.allclose(second, lsda_kernel(n_test), rtol=5e-4)

# Uniform gas, exchange only: ratio of energy curvatures is 1/(pi kF).
kf, z = 0.8, 0.01
kinetic = lambda s: 0.15 * kf**2 * ((1 + s)**(5/3) + (1 - s)**(5/3))
exch = lambda s: -3 * kf / (8 * np.pi) * ((1 + s)**(4/3) + (1 - s)**(4/3))
curve = lambda fn: (fn(z) + fn(-z) - 2 * fn(0)) / z**2
assert abs(-curve(exch) / curve(kinetic) * np.pi * kf - 1) < 1e-3

# Angular factor: mean over directions of (4 pi * density)^2 for a cubic
# d shell with e_g fraction q; the density integrates to one over solid angle.
x, wx = np.polynomial.legendre.leggauss(12)
phi = np.arange(24) * 2 * np.pi / 24
ct, ph = np.meshgrid(x, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
X, Y, Z = st * np.cos(ph), st * np.sin(ph), ct
eg = (5 / 4 * (3 * Z**2 - 1)**2 + 15 / 4 * (X**2 - Y**2)**2) / 2
t2g = 15 * ((X * Y)**2 + (Y * Z)**2 + (Z * X)**2) / 3
angular = {}
for q in (0.0, 0.2, 0.4, 0.6, 1.0):
    shape_q = q * eg + (1 - q) * t2g
    angular[q] = np.sum(wx[:, None] * shape_q**2) / (2 * len(phi))
    assert abs(angular[q] - 1 - 4 / 21 * (2.5 * q - 1)**2) < 1e-10

print(f"atomic volume {VOLUME_A3:.1f} angstrom^3")
print(f"well depth {DEPTH_EV:.0f} eV, width {WIDTH_A:.2f} angstrom")
print(f"kT {KT_EV:.2f} eV, cutoff {CUTOFF_EV:.0f} eV, mesh {MESH}^3")

# Isolated well: radial orbitals by finite differences.
r = np.arange(1, 1200) * 0.008
levels, orbital = {}, {}
for l, count in ((0, 2), (1, 1), (2, 1)):
    diag = (1 / 0.008**2 + l * (l + 1) / (2 * r**2)
            - depth * np.exp(-r**2 / (2 * width**2)))
    e, u = eigh_tridiagonal(diag, np.full(len(r) - 1, -0.5 / 0.008**2),
                            select="i", select_range=(0, count - 1))
    for j in range(count):
        name = f"{j + 1}{'spd'[l]}"
        levels[name] = e[j] * HARTREE
        orbital[name] = u[:, j]**2 / 0.008 / (4 * np.pi * r**2)
print("isolated well levels in eV: "
      + ", ".join(f"{k} {v:.2f}" for k, v in levels.items()))
atom_I = {}
for valence in (4, 6, 8):
    n_atom = (2 * orbital["1s"] + 6 * orbital["1p"]
              + valence * orbital["1d"] + 1e-14)
    atom_I[valence] = np.sum(-lsda_kernel(n_atom) * orbital["1d"]**2
                             * 4 * np.pi * r**2) * 0.008
    print(f"isolated well, {valence} d electrons: "
          f"I {atom_I[valence] * HARTREE:.4f} eV")

# Three structures, three fillings.
lattices = {"sc": np.eye(3),
            "bcc": [[-1, 1, 1], [1, -1, 1], [1, 1, -1]],
            "fcc": [[0, 1, 1], [1, 0, 1], [1, 1, 0]]}
table = {}
print("q1, p1: shares of gamma and of I within 1 angstrom of the atom")
for name, rows in lattices.items():
    crystal = Crystal(rows)
    energies, rho = crystal.bands(crystal.v)
    inside = crystal.distance() < 1.0 / BOHR
    for valence in (4, 6, 8):
        mu, n, dos, gamma, janak = stoner(crystal, energies, rho, valence)
        share = crystal.integral(gamma * inside)
        part = crystal.integral(-lsda_kernel(n) * gamma**2 * inside) / janak
        table[name, valence] = dos, janak
        assert part > 0.75
        assert 0.5 < janak / atom_I[valence] < 1.5
        print(f"{name:3s} {valence} valence el.: N {dos / HARTREE:.3f} /eV, "
              f"I {janak * HARTREE:.4f} eV, q1 {share:.3f}, p1 {part:.3f}")
spreads = []
for valence in (4, 6, 8):
    pair = np.array([table[name, valence] for name in lattices])
    spreads.append(np.ptp(pair, axis=0) / pair.mean(axis=0))
    print(f"{valence} valence el.: spread (max-min)/mean of N "
          f"{100 * spreads[-1][0]:.1f} %, of I {100 * spreads[-1][1]:.1f} %")
mean_spread = np.mean(spreads, axis=0)
print(f"mean spread of N {100 * mean_spread[0]:.1f} %, "
      f"of I {100 * mean_spread[1]:.1f} %")
assert mean_spread[1] < mean_spread[0]

# Full response of the fcc crystal with 6 valence electrons.
mu, n, dos, gamma, janak = stoner(crystal, energies, rho, 6)
product = dos * janak


def free_energy(shift):
    """Band energy minus kT*entropy minus mu*number, split by +-shift."""
    total = 0.0
    for s in (1, -1):
        f = expit((mu + s * shift - energies) / kT)
        term = f * (energies - mu) + kT * (xlogy(f, f) + xlogy(1 - f, 1 - f))
        total += np.sum(crystal.weights[:, None] * term)
    return total


split = 5e-4
moment = sum(s * np.sum(crystal.weights[:, None]
             * expit((mu + s * split - energies) / kT)) for s in (1, -1))
cost = free_energy(split) - free_energy(0.0)
assert abs(cost / (moment**2 / (2 * dos)) - 1) < 2e-3


def respond(field, amplitude=2e-4):
    """Spin density per unit field, and the change of the charge density."""
    scale = amplitude / np.abs(field).max()
    spin = []
    for s in (1, -1):
        e, d = crystal.bands(crystal.v - s * scale * field)
        spin.append(crystal.collect(expit((mu - e) / kT), d))
    return (spin[0] - spin[1]) / scale, spin[0] + spin[1] - n


field = np.ones(crystal.points)
moments = []
for order in range(5):
    m, charge = respond(field)
    moments.append(crystal.integral(m))
    if order == 0:
        error = np.abs(m - dos * gamma).max() / (dos * gamma).max()
        assert error < 1e-3
    if order == 1:
        twice = respond(field, 4e-4)[1]
        growth = np.abs(twice).sum() / np.abs(charge).sum()
        assert abs(growth - 4) < 0.08
    small = 1e-3 / np.abs(m / n).max()
    _, v_up, v_down = xc_spin(n, small * m)
    field = -(v_up - v_down) / (2 * small)
ratios = np.array(moments[1:]) / np.array(moments[:-1])
assert abs(ratios[0] / product - 1) < 1e-3
assert np.all(np.diff(ratios) > -1e-4 * ratios[0])
threshold = ratios[-1]
assert threshold >= product * (1 - 1e-3)


def enhancement(g):
    """M/(N h) for a kernel scaled by g; the tail is summed as geometric."""
    terms = np.array(moments) / moments[0] * g ** np.arange(5)
    return terms[:-1].sum() + terms[-1] / (1 - g * threshold)


half = 0.5 / threshold
assert enhancement(half) >= (1 - 1e-3) / (1 - half * product)
print("fcc, 6 valence electrons, full LSDA response:")
print(f"N*I from Janak's integral {product:.5f}")
print(f"N*I from finite field {ratios[0]:.5f}")
print("successive moment ratios " + " ".join(f"{q:.5f}" for q in ratios))
print(f"largest eigenvalue, estimate {threshold:.5f}")
print(f"Janak below it by {100 * (1 - product / threshold):.2f} %")
print(f"charge change on doubling the field: factor {growth:.3f}")
print(f"half critical kernel: M/(N h) Janak {1 / (1 - half * product):.4f}, "
      f"full {enhancement(half):.4f}")
if threshold < 1:
    assert enhancement(1.0) >= (1 - 5e-3) / (1 - product)
    print(f"actual kernel: M/(N h) Janak {1 / (1 - product):.4f}, "
          f"full {enhancement(1.0):.4f}")
else:
    print("actual kernel: the paramagnetic state is unstable")
print(f"I {janak * HARTREE:.4f} eV = {janak:.6f} hartree")
print(f"per-spin convention: 2I {2 * janak * HARTREE:.4f} eV")

# Larger basis, finer grid and denser mesh.
fine = Crystal(lattices["fcc"], cutoff_ev=500.0, mesh=10, ng=24)
_, _, dos_fine, _, janak_fine = stoner(fine, *fine.bands(fine.v), 6)
print(f"fcc, cutoff 500 eV, mesh 10^3: N {dos_fine / HARTREE:.3f} /eV, "
      f"I {janak_fine * HARTREE:.4f} eV")
assert abs(janak_fine / janak - 1) < 0.05
print("angular factor at e_g fraction: "
      + ", ".join(f"{q:.1f}: {a:.4f}" for q, a in angular.items()))
print("no test failed")
```

Output:

```
atomic volume 15.0 angstrom^3
well depth 250 eV, width 0.55 angstrom
kT 0.30 eV, cutoff 360 eV, mesh 8^3
isolated well levels in eV: 1s -143.21, 2s -38.33, 1p -81.27, 1d -28.35
isolated well, 4 d electrons: I 0.4709 eV
isolated well, 6 d electrons: I 0.4159 eV
isolated well, 8 d electrons: I 0.3759 eV
q1, p1: shares of gamma and of I within 1 angstrom of the atom
sc  4 valence el.: N 1.350 /eV, I 0.4550 eV, q1 0.787, p1 0.849
sc  6 valence el.: N 2.113 /eV, I 0.4372 eV, q1 0.817, p1 0.894
sc  8 valence el.: N 2.825 /eV, I 0.3981 eV, q1 0.837, p1 0.915
bcc 4 valence el.: N 2.732 /eV, I 0.4624 eV, q1 0.804, p1 0.871
bcc 6 valence el.: N 2.889 /eV, I 0.4179 eV, q1 0.824, p1 0.900
bcc 8 valence el.: N 3.710 /eV, I 0.4035 eV, q1 0.848, p1 0.924
fcc 4 valence el.: N 3.212 /eV, I 0.4601 eV, q1 0.811, p1 0.880
fcc 6 valence el.: N 3.576 /eV, I 0.4126 eV, q1 0.824, p1 0.899
fcc 8 valence el.: N 3.325 /eV, I 0.3849 eV, q1 0.845, p1 0.921
4 valence el.: spread (max-min)/mean of N 76.6 %, of I 1.6 %
6 valence el.: spread (max-min)/mean of N 51.2 %, of I 5.8 %
8 valence el.: spread (max-min)/mean of N 26.9 %, of I 4.7 %
mean spread of N 51.6 %, of I 4.0 %
fcc, 6 valence electrons, full LSDA response:
N*I from Janak's integral 1.47574
N*I from finite field 1.47574
successive moment ratios 1.47574 1.48509 1.48577 1.48592
largest eigenvalue, estimate 1.48592
Janak below it by 0.69 %
charge change on doubling the field: factor 4.000
half critical kernel: M/(N h) Janak 1.9864, full 1.9928
actual kernel: the paramagnetic state is unstable
I 0.4126 eV = 0.015165 hartree
per-spin convention: 2I 0.8253 eV
fcc, cutoff 500 eV, mesh 10^3: N 3.653 /eV, I 0.4110 eV
angular factor at e_g fraction: 0.0: 1.1905, 0.2: 1.0476, 0.4: 1.0000, 0.6: 1.0476, 1.0: 1.4286
no test failed
```
